# Aluminium's Kinetic Fermi-Energy Shift and the Contact Barrier

## Problem

In a first-principles calculation of a metal-semiconductor contact with periodic boundary conditions, both crystals must share one periodic cell in the plane of the interface. The semiconductor keeps its natural size and the metal is strained to fit. Suppose that aluminium's volume grows by 2 percent in this way.

(a) Treat aluminium as a free-electron gas with three electrons per atom. Its cubic cell has a side of roughly 0.405 nm and holds four atoms. Find the kinetic Fermi energy before the expansion.

(b) Find its change when the volume grows at fixed electron number.

(c) Someone adds this change, with its sign reversed, to the electron barrier of the contact. Write the barrier as a sum of bulk and interface terms, and show what has been left out.

(d) Estimate the omitted terms for a case in which they can all be computed: the free surface of the metal.

## Hints

1. Count the plane-wave states inside a sphere in $k$ space, with two electrons per state.
2. The number of electrons is fixed, so the density varies as $1/V$.
3. A kinetic energy is measured from a level inside the metal. Ask what fixes that level relative to the semiconductor.
4. For a metal in vacuum, the work function plays the part that the barrier plays at a contact.

## Solution

### (a) The Fermi energy

In a periodic box of volume $V$, each allowed wave vector occupies a volume $(2\pi)^3/V$ in $k$ space. Filling a sphere of radius $k_F$ with two electrons per wave vector gives

$$N=2\,\frac{4\pi k_F^3/3}{(2\pi)^3/V}=\frac{V k_F^3}{3\pi^2}.$$

With $n=N/V$ it follows that $k_F=(3\pi^2 n)^{1/3}$ and

$$E_F=\frac{\hbar^2k_F^2}{2m}=\frac{\hbar^2}{2m}(3\pi^2n)^{2/3}.$$

The cube holds $4\times3=12$ electrons, so $n=12/(0.405\ \text{nm})^3=180.64\ \text{nm}^{-3}$. Then $k_F=17.49\ \text{nm}^{-1}$. With $\hbar^2/2m=0.0381\ \text{eV nm}^2$,

$$E_F=0.0381\times(17.49)^2\ \text{eV}\approx11.65\ \text{eV}.$$

This is a zero-temperature value. At 300 K and fixed density the chemical potential lies lower by only 0.05 meV, which is negligible here.

### (b) The shift

Let the new volume be $V(1+x)$. At fixed $N$ the density becomes $n/(1+x)$, and since $E_F\propto n^{2/3}$,

$$\Delta E_F=E_F\left[(1+x)^{-2/3}-1\right].$$

For $x=0.02$,

$$\Delta E_F=11.652\,(1.02^{-2/3}-1)\ \text{eV}=-0.153\ \text{eV}.$$

The Fermi energy falls from 11.65 to 11.50 eV. Expanding the bracket to second order gives

$$\Delta E_F\approx E_F\left(-\frac{2x}{3}+\frac{5x^2}{9}\right).$$

The linear term alone is $-0.155$ eV, and the quadratic term supplies the missing $+0.003$ eV.

The formula can be tested by filling the discrete states of a finite box. A cube of 40 cells per side holds 768000 electrons. Its highest filled level moves by $-0.1529$ eV under the same expansion, against $-0.1528$ eV from the formula. Every level of a uniformly scaled box varies as $V^{-2/3}$, so this count confirms the value of $E_F$ rather than the dependence on volume.

### (c) What the barrier contains

All potentials below are potential energies of an electron. Let $V_M$ be the mean electrostatic potential in the metal and $V_S$ that in the semiconductor. Both are averaged over the lattice, beyond the few atomic layers of the interface but before any slow band bending in the semiconductor. An electron at the Fermi level also feels the exchange-correlation potential $v_{xc}$. In a uniform electron gas the absolute position of the Fermi level is therefore

$$E_F^{\text{abs}}=V_M+E_F+v_{xc}.$$

Write the conduction-band edge as $E_c=V_S+\varepsilon_c$, where $\varepsilon_c$ is a bulk property of the semiconductor. The electron barrier is

$$\Phi_n=E_c-E_F^{\text{abs}}=\varepsilon_c-E_F-v_{xc}+(V_S-V_M).$$

The semiconductor is unstrained, so $\delta\varepsilon_c=0$ and

$$\delta\Phi_n=-\delta E_F-\delta v_{xc}+\delta(V_S-V_M).$$

Keeping the first term alone would raise the barrier by 0.153 eV. That amounts to assuming that the level from which the kinetic energy is measured, $V_M+v_{xc}$, stays fixed relative to the semiconductor. Nothing holds it fixed. Exchange and correlation depend on density, and the charge at the interface rearranges when the metal's density changes, which alters $V_S-V_M$.

The size of the possible error matters. Thermionic current varies as $\exp(-\Phi_n/k_BT)$ when temperature, voltage and prefactor are held fixed. At 300 K, $k_BT=0.02585$ eV, so a spurious 0.1528 eV changes the current by a factor

$$\exp(0.1528/0.02585)\approx 370.$$

### (d) The omitted terms at a free surface

Replace the semiconductor by vacuum, with electrostatic level $V_{\text{vac}}$. The work function is

$$W=V_{\text{vac}}-E_F^{\text{abs}}=D-E_F-v_{xc},\qquad D=V_{\text{vac}}-V_M.$$

The step $D$ exists because electrons spill out beyond the positive charge and leave a dipole layer.

**A limit with full cancellation.** In Thomas-Fermi theory without exchange and correlation, the local kinetic Fermi energy plus the electrostatic potential is the same everywhere. Deep inside the metal the sum is $V_M+E_F$. Far outside, the density and its kinetic Fermi energy vanish, and the sum is $V_{\text{vac}}$. Hence $D=E_F$ and $W=0$ at any density. A fall in $E_F$ is matched by an equal fall in $D$, and no part of the kinetic shift survives in $W$.

**A more complete calculation.** Now let the electrons be quantum particles in the jellium model, where the ions are smeared into a uniform positive slab. The slab is eight Fermi wavelengths thick and is solved self-consistently in the local density approximation with Wigner correlation. At the two densities of part (b), the work function changes from 3.848 to 3.843 eV. The separate contributions to $\delta W$ are:

| Contribution | Change (eV) |
|---|---:|
| $-\delta E_F$ | $+0.153$ |
| $-\delta v_{xc}$ | $-0.054$ |
| $\delta D$ | $-0.103$ |
| Total $\delta W$ | $-0.004$ |

The exchange-correlation entry can be followed by hand. In hartree units the exchange potential is $-(3n/\pi)^{1/3}$, or $-0.611/r_s$, where $r_s$ is the radius in bohr of a sphere holding one electron. Here $r_s=2.074$ bohr, so with 27.21 eV per hartree the exchange potential is $-8.02$ eV. It scales as $n^{1/3}$ and changes by

$$-8.02\,(1.02^{-1/3}-1)\ \text{eV}=+0.053\ \text{eV}.$$

Wigner correlation supplies the remaining 0.001 eV. This small part depends on the approximation: the Perdew-Zunger formula would give 0.004 eV. The potential becomes less attractive, which raises the Fermi level and lowers $W$.

The total is a small difference of larger terms, so the slab needs checking. A slab six wavelengths thick gives $\delta W=-0.005$ eV. This agreement is a weak test, because slab properties oscillate with thickness with a period of half a wavelength, and six and eight wavelengths lie at the same phase. For thicknesses between 5.25 and 6 wavelengths the work function spans about 0.09 eV. Most of this error cancels in $\delta W$, because both densities use the same number of wavelengths, but $\delta W$ still ranges from $-0.001$ to $-0.005$ eV. Details of the numerical solution change $W$ by a further 0.01 eV or so, and Perdew-Zunger correlation in place of Wigner's lowers it by about 0.1 eV. Either change moves $\delta W$ by only about 1 meV.

A second check uses an exact relation for thick jellium. Stretch the positive background by a length $dL$ at fixed total charge. Per unit area, a positive charge $n\,dL$ (in units of $e$) moves from the interior to the edges. A positive charge has energy $-V$, so the energy changes by $-n\,dL\,(V_{\text{edge}}-V_M)$. The response of the electrons adds nothing at first order, because their energy is at a minimum. The bulk energy is $nL\,\varepsilon(n)$, with $\varepsilon$ the energy per electron. At fixed $nL$ we have $dn=-n\,dL/L$, so this energy changes by $-n^2\varepsilon'(n)\,dL$. Equating the two results gives the Budd-Vannimenus relation

$$V_{\text{edge}}-V_M=n\,\varepsilon'(n).$$

The right side is 2.572 eV, and the slab gives 2.567 eV. The slab value also oscillates with thickness, from 2.56 to 2.58 eV between 5.25 and 6 wavelengths, so the agreement holds to about 0.01 eV.

**Back to the contact.** Before the two solids touch, they share a vacuum level. The Fermi level lies $W$ below it and the conduction-band edge lies $\chi$ below it, where $\chi$ is the electron affinity. Joining them adds a further potential step $D_{\text{join}}$, counted positive when it raises the semiconductor levels. Thus

$$\Phi_n=W-\chi+D_{\text{join}},\qquad \delta\Phi_n=\delta W+\delta D_{\text{join}}.$$

If $D_{\text{join}}$ does not change, as in the Schottky-Mott case where it is zero, jellium gives a barrier change of $-0.004$ eV instead of $+0.153$ eV. In general $\delta D_{\text{join}}$ must come from a calculation of the actual interface. The free surface shows that the kinetic shift alone is not the barrier change; it does not predict the barrier change of a given contact.

The same bookkeeping gives a rule for supercell work. If $V_S-V_M$ comes from a cell with strained metal, the bulk term $E_F+v_{xc}$ must come from metal with the same strain. Using the unstrained bulk term instead changes the computed barrier by

$$\delta E_F+\delta v_{xc}=-0.153+0.054\approx-0.10\ \text{eV}$$

in the jellium model, relative to the consistent result for the strained contact.

## Variation 1: aluminium on indium phosphide

*Is a growth of 2 percent realistic for Al(001) stretched onto InP(001), with the aluminium cube edge along the side $a/\sqrt2$ of the InP surface cell?*

Take the rough values $a=0.587$ nm for InP and $C_{12}/C_{11}=0.57$ for aluminium. The in-plane strain is

$$\epsilon_\parallel=\frac{0.587/\sqrt2}{0.405}-1=2.49\ \text{percent}.$$

The film is free to relax along its normal, so the normal stress vanishes:

$$C_{11}\epsilon_\perp+2C_{12}\epsilon_\parallel=0,\qquad \epsilon_\perp=-2\,\frac{C_{12}}{C_{11}}\,\epsilon_\parallel=-2.83\ \text{percent}.$$

The volume ratio is $(1+\epsilon_\parallel)^2(1+\epsilon_\perp)$, a growth of 2.06 percent. The kinetic shift is then $11.652\,(1.0206^{-2/3}-1)=-0.157$ eV, close to part (b). The last digits should not be trusted: at strains this large, terms beyond linear elasticity can change the growth by about 0.1 percentage point and the shift by several meV.

This is the fully strained film. A real film can relieve its mismatch through dislocations. As it relaxes, the volume growth and the kinetic shift both tend to zero, so $-0.157$ eV applies only while the full strain is kept. The strain is also different along the normal and in the plane, whereas the free-electron formula sees only the density. Bonding and reactions at the interface enter through $D_{\text{join}}$, whose size this model does not give.

## Variation 2: discrete ions

*How far does the jellium value of $\delta W$ move when the ions are no longer smeared out?*

Give each ion a charge $Z=3$ and a potential that is zero inside a core radius $r_c$ and Coulombic outside. Average it over a sphere of radius $r_0=(3Z/4\pi n)^{1/3}=0.158$ nm, whose volume is the volume per atom. With $q=e^2/4\pi\epsilon_0=1.44$ eV nm, the average is

$$-\frac{3Zq}{r_0^3}\int_{r_c}^{r_0}r\,dr=-\frac{3Zq}{2r_0}+\frac{3Zq\,r_c^2}{2r_0^3}.$$

A uniform positive sphere has the potential $-Zq\,(3/2r_0-r^2/2r_0^3)$. Since the mean of $r^2$ is $3r_0^2/5$, its average is $-6Zq/5r_0$. Subtracting this gives the mean correction to jellium when each atomic cell is treated as a neutral sphere,

$$u=-\frac{3Zq}{10r_0}+\frac{3Zq\,r_c^2}{2r_0^3}.$$

For a rough core radius of 0.059 nm, $u=-2.50$ eV. With $r_c$ held fixed, the expansion shifts $u$ by $-0.058$ eV.

Adding $u$ as a constant potential inside the slab changes the bookkeeping to $W=D-E_F-v_{xc}-u$. The self-consistent work function is now about 4.3 eV before expansion, and its change is $\delta W=+0.021$ eV (about $+0.018$ eV for a slab a quarter wavelength thinner). Changing $r_c$ by 0.004 nm moves the work function by about 0.2 eV, but $\delta W$ by only about 1 meV. The dipole contribution follows from

$$\delta D=\delta W+\delta E_F+\delta v_{xc}+\delta u=0.021-0.153+0.054-0.058\approx-0.14\ \text{eV}.$$

The dipole step falls by more than in jellium and offsets part of the new term. Even the sign of $\delta W$ has changed, so the jellium value of $-0.004$ eV should be read as "small", with an uncertainty of at least a few hundredths of an electronvolt. In both models $\delta W$ remains far below the 0.153 eV suggested by the kinetic term alone. 
The sphere average leaves out the stacking of ions in planes parallel to the surface. For flat planes a distance $d$ apart, the first term of $u$ becomes $-\pi q n d^2/6$. For Al(001), with $d=0.2025$ nm, this makes $u$ about $+0.1$ eV instead of $-2.50$ eV. Both values move by about 0.8 eV when $r_c$ changes by 0.004 nm, so the sign of the flat-plane value is not settled. The work function of 4.3 eV therefore belongs to the sphere model, not to a particular crystal face.

The values of $\delta W$ above also assume equal expansion in all directions. In the film of Variation 1, $d$ shrinks while the volume grows, and the flat-plane formula then shifts $u$ by about $+0.30$ eV. Used as a constant potential in the slab, the flat-plane $u$ gives $\delta W\approx+0.004$ eV for equal expansion and $\delta W\approx-0.035$ eV for the film. The values found above therefore do not carry over to the film, although this one too lies far below the kinetic term. A constant $u$ still ignores how the ionic potential varies from plane to plane.

## Numbers as computed

```
Al lattice constant (rough input): 0.405 nm
volume growth (input): 2.0 percent
InP lattice constant (rough input): 0.587 nm
elastic ratio C12/C11 of Al (rough input): 0.57
in-plane strain of Al on InP: 2.49 percent
normal strain of Al on InP: -2.83 percent
volume growth of Al on InP: 2.06 percent
electron density before: 180.64 nm^-3
electron density after: 177.10 nm^-3
kinetic Fermi energy before: 11.652 eV
kinetic Fermi energy after: 11.500 eV
kinetic shift, exact ratio: -0.1528 eV
kinetic shift, linear estimate: -0.1554 eV
kinetic shift from counted box states: -0.1529 eV
electrons in counted box: 768000
thermal energy kT at 300 K: 0.02585 eV
current factor if shift were all barrier: 369
density parameter r_s before: 2.074 bohr
jellium work function before: 3.848 eV
jellium work function after: 3.843 eV
change of work function: -0.0042 eV
  part from kinetic shift: 0.1528 eV
  part from exchange-correlation: -0.0541 eV
  part from surface dipole step: -0.1029 eV
  sum of the three parts: -0.0041 eV
change of work function, thinner slab: -0.0046 eV
interior-to-edge rise, slab: 2.567 eV
interior-to-edge rise, bulk theorem: 2.572 eV
ion core radius (rough input): 0.059 nm
mean ion correction before: -2.499 eV
shift of mean ion correction: -0.0577 eV
work function with ion correction: 4.309 eV
its change with ion correction: 0.0211 eV
thermal shift of chemical potential: -0.0472 meV
```
